Single-stop dead-time correction for ²⁸Si⁺ at 0.8 detected counts per pulse

PROBLEM

A silicon surface is analysed by time-of-flight SIMS. Each primary-ion pulse starts one flight-time spectrum, and the pulses follow at f = 10000 per second. The ²⁸Si⁺ peak lies inside a window of width w = 3 ns, divided into three equal time channels. Each count makes the detection chain dead for τ = 50 ns. No ion reaches the detector during the interval τ before the window opens.

Np = 100000 pulses give Nm = 80000 counts in the window. In order of arrival the channels hold N₁ = 30000, N₂ = 40000 and N₃ = 10000 counts.

A detectable ion is one that gives a count if the chain is live. The numbers of detectable ions in the three channels are independent Poisson variables, with the same means for every pulse, and different pulses are independent.

Find
(a) the mean number λ of detectable ions per pulse and their total number,
(b) the standard deviation of both,
(c) the corrected content of each channel,
(d) the number of detected counts per pulse that gives the smallest relative error of λ at fixed Np,
(e) the change in the answer to (a) if the Poisson mean itself varies from pulse to pulse with an assumed relative standard deviation of 10 percent.

Units and signs: p is the probability of a count in one pulse, and a hat marks an estimate from the data. Means are quoted in ions per pulse or counts per pulse. Inside exponentials and logarithms stands the number belonging to one pulse, which is a pure number.

SOLUTION, AS COMMENTS ON ITS LINES

[1] On the line "each pulse yields 0 or 1 count"

This is where the dead time enters, and where it leaves again. The chain is live when the window opens, because no ion came during the preceding 50 ns. The first detectable ion in the window is therefore counted. Any later one in the same window follows it by less than w = 3 ns. Since w < τ, it is lost. If lost ions prolong the dead time, they do so for a chain that is already dead until the window closes, so the count is the same.

Let K be the number of detectable ions in one pulse. The count is 0 for K = 0 and 1 for K ≥ 1. Neither τ nor the peak shape appears in this rule, so neither appears in the correction of the total.

[2] On the line "p = 1 − e^(−λ)"

A sum of independent Poisson variables is a Poisson variable, so K has the distribution

P(K = k) = e^(−λ) λ^k / k!

The empty pulses have k = 0 and probability e^(−λ). All others give one count:

p = 1 − e^(−λ).

The mean λ refers to detectable ions. Suppose that ions arrive with Poisson mean μ and that each is detectable with probability η, independently of the others. A pulse then has no detectable ion with probability

Σₖ e^(−μ) (μ^k / k!) (1 − η)^k = e^(−ημ).

Hence λ = ημ. The dead-time correction restores λ, and the step from λ to μ needs a value of η.

[3] On the line "λ̂ = −ln(1 − Nm/Np)"

The pulses are independent trials with the same p, so Nm is binomial. The likelihood of the reading is proportional to p^Nm (1 − p)^(Np − Nm). Setting the derivative of its logarithm to zero gives

Nm/p = (Np − Nm)/(1 − p), so p̂ = Nm/Np.

Because p rises monotonically with λ, the most likely λ follows by inversion:

λ̂ = −ln(1 − Nm/Np), for Nm < Np.

With the data,

p̂ = 80000 counts / 100000 pulses = 0.8 counts per pulse,
λ̂ = −ln(0.2) = 1.609 ions per pulse.

The total is Np λ̂ = 160944 ions, of which 80944 were not counted. The correction factor is λ̂/p̂ = 2.012 ions per count. This answers (a).

[4] On the temptation to write "true rate = r/(1 − rτ)"

That formula belongs to a steady stream of ions. In a time T, a count rate r leaves a live time T(1 − rτ), and the true rate multiplied by this live time must equal rT. Here the mean count rate is r = f p̂ = 8000 counts per second, and the steady formula would return 8003 ions per second. The value from [3] is f λ̂ = 16094 ions per second.

The difference comes from the timing. The ions of one pulse arrive together within w, whereas the steady formula spreads them over the whole interval between pulses.

[5] On the line "Var(λ̂) ≈ (e^λ − 1)/Np"

Two steps are hidden in it. First, the count c of one pulse is 0 or 1, so c² = c and

Var(c) = p − p² = p(1 − p).

Averaging over Np independent pulses gives Var(p̂) = p(1 − p)/Np. Second, a small deviation of p̂ is carried over to λ̂ by the slope

dλ/dp = 1/(1 − p) = e^λ.

To first order in the deviation,

Var(λ̂) ≈ [1/(1 − p)²] · p(1 − p)/Np = p/[(1 − p)Np] = (e^λ − 1)/Np.

Putting p̂ for p turns this into Nm/[Np(Np − Nm)]. The square root gives

σ(λ̂) = 0.00632 ions per pulse, or 0.393 percent of λ̂,
σ(Np λ̂) = 632 ions.

This answers (b).

[6] On two shortcuts for the error bar

The first shortcut takes √Nm = 283 counts as the standard deviation of Nm. The binomial value is √[Np p̂(1 − p̂)] = 126 counts. It is smaller by the factor √(1 − p̂), because a pulse cannot deliver a second count.

The second shortcut multiplies the error of Nm by the correction factor λ̂/p̂ = 2.012 ions per count. An error is carried by the slope, which is 1/(1 − p̂) = 5.0 ions per count. The product of the binomial error and the slope reproduces the 632 ions of [5].

[7] On the sign "≈"

Taken literally, λ̂ has no finite variance. With probability p^Np every pulse gives a count, and then λ̂ is infinite. For p = p̂ the decimal logarithm of this probability is -9691. The moments below are therefore taken under the condition Nm < Np.

The expansion parameter can be read from λ̂ = −ln q̂, where q̂ = 1 − p̂ is the fraction of empty pulses. The relative standard deviation of q̂ is √[p/((1 − p)Np)], which is the σ(λ̂) of [5] as a pure number. Linearising the logarithm requires this number to be small compared with 1, and here it is 0.00632.

The next term of the expansion shifts the mean. The second derivative of −ln(1 − p) is 1/(1 − p)², so

⟨λ̂⟩ − λ ≈ ½ · [1/(1 − p)²] · p(1 − p)/Np = (e^λ − 1)/(2Np).

This is 2.00 × 10⁻⁵ ions per pulse, upwards.

A direct binomial sum tests both formulas at the same λ for 200 pulses. It gives a variance of 0.0207 against 0.0200 from the formula, and a shift of 0.0102 against 0.0100.

[8] On correcting the channels one by one

A count in an early channel blocks the later ones. Channel i can therefore receive a count from those pulses alone that are still without one:

Lᵢ = Np − (counts in all earlier channels).

Among these Lᵢ pulses the argument of [2] and [3] applies to the channel by itself:

λ̂ᵢ = −ln(1 − Nᵢ/Lᵢ) = ln(Lᵢ/Lᵢ₊₁).

Channel 1: L₁ = 100000 pulses, λ̂₁ = 0.3567 ions per pulse.
Channel 2: L₂ = 70000 pulses, λ̂₂ = 0.8473 ions per pulse.
Channel 3: L₃ = 30000 pulses, λ̂₃ = 0.4055 ions per pulse.

In the sum the intermediate L cancel, which leaves ln[Np/(Np − Nm)] = λ̂. The three values add up to 1.609 ions per pulse, as in [3]. The total can thus be corrected without the channels, but the shape cannot. The ratio of the last channel to the first is 0.333 in the counts and 1.14 after correction, so the uncorrected peak is weighted towards early arrival. This answers (c).

[9] On the choice of the ion yield per pulse

By [5], the relative variance at fixed Np is (e^λ − 1)/(Np λ²). A small λ gives few ions, and a large λ leaves few empty pulses, whose number carries the information. The logarithm of the relative variance has the derivative

e^λ/(e^λ − 1) − 2/λ = 1/p − 2/λ = (λ − 2p)/(λp).

The function λ − 2p = λ − 2(1 − e^(−λ)) starts at zero, falls until λ = ln 2 and rises afterwards. It has one positive zero and changes there from minus to plus, so the relative variance has its minimum where

λ = 2p.

At the optimum the correction factor is 2 ions per count. The numerical root is λ = 1.594 ions per pulse, which corresponds to p = 0.7968 counts per pulse. The setting of 0.8 counts per pulse lies within 1 percent of it. This answers (d), under the premise that the Poisson mean is the same for every pulse.

[10] On the words "the same means for every pulse"

Let the Poisson mean of a pulse be a random number Λ with average λ̄, drawn afresh for each pulse. The fraction of empty pulses then estimates ⟨e^(−Λ)⟩. The exponential is convex, so this average is at least e^(−λ̄), and −ln(1 − p̂) tends to a value that is too low.

For a size, take Λ to be gamma distributed with relative variance v. Its average is

⟨e^(−Λ)⟩ = (1 + vλ̄)^(−1/v).

Equating this to 1 − p̂ = e^(−λ̂) and solving for the average gives

λ̄ = (e^(vλ̂) − 1)/v.

The assumed 10 percent means v = 0.010, and λ̄ = 1.622 ions per pulse. In this model the value from [3] is low by 0.0130 ions per pulse, which is 2.06 times the standard deviation from [5]. This answers (e).

More pulses do not cure it: σ(λ̂) falls as 1/√Np, while the shift does not depend on Np at given p̂. Nor does the total Nm reveal it. Each pulse is still an independent trial with one common probability of a count, so Nm stays binomial whether Λ varies or not.